# A Positive Preston Intercept Does Not Prove Static Dissolution: a program that tests the result

```python
# RESULT UNDER TEST: a removal rate R(x), x = pressure * speed, that is strictly
# concave and zero at x = 0 gives a POSITIVE intercept in any least-squares line.
# Hence such an intercept does not prove static dissolution (removal at x = 0).
# Symbols: R = R0*(x/x0)**n, 0 < n < 1; line = a + b*x; sigma = scatter of a run.
# Units: x in kPa m/s (= kW/m2), rates in nm/min, pressure in kPa, speed in m/s.
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(7)


def fit_line(x, y, w=None):
    slope, intercept = np.polyfit(x, y, 1, w=w)
    return intercept, slope


# ---- general theorem: random designs, weights and concave laws ----
grid = np.linspace(0.1, 10.0, 100)
trials = 0
for _ in range(150):
    m = rng.uniform(0.1, 0.9)
    laws = [lambda x: x**m, lambda x: x / (1 + m * x),
            lambda x: np.log1p(x), lambda x: 1 - np.exp(-m * x)]
    for law in laws:
        pts = np.sort(rng.choice(grid, rng.integers(3, 9), replace=False))
        wts = rng.uniform(0.5, 2.0, len(pts))
        ai, bi = fit_line(pts, law(pts), wts)
        assert ai > 0
        dense = np.linspace(pts[0], pts[-1], 4001)
        signs = np.sign(law(dense) - ai - bi * dense)
        assert np.count_nonzero(np.diff(signs)) == 2
        trials += 1
# a convex law through zero must behave the other way
assert fit_line(grid, grid**1.3)[0] < 0

# ---- worked example ----
R0, x0, n, sigma = 500.0, 20.0, 0.75, 15.0
speed = 1.0
pressure = np.array([10.0, 15.0, 20.0, 25.0, 30.0])
x = pressure * speed


def power_rate(xx, expo=n):
    return R0 * (xx / x0)**expo


R = power_rate(x)
a, b = fit_line(x, R)
resid = R - a - b * x
r_squared = 1 - np.sum(resid**2) / np.sum((R - R.mean())**2)
assert a > 0 and power_rate(0.0) == 0


# ---- size of the intercept: moment series, error of fourth order in width ----
def series_intercept(u):
    m2, m4 = np.mean(u**2), np.mean(u**4)
    return (1 - n - n * (1 - n) * m2 / 2
            - n * (1 - n) * (2 - n) * m4 / (6 * m2))


shape = np.linspace(-1, 1, 5)
errors = []
for width in (0.05, 0.1):
    u = width * shape
    errors.append(fit_line(1 + u, (1 + u)**n)[0] - series_intercept(u))
assert 15.0 < errors[1] / errors[0] < 17.5
a_series = R0 * series_intercept((x - x0) / x0)
assert abs(a_series - a) < 0.02 * R0

# ---- uniform data from zero to X: closed form against quadrature ----
X = x[-1]
mom = [quad(lambda s, j=j: s**j * power_rate(s), 0, X)[0] for j in (0, 1)]
gram = np.array([[X, X**2 / 2], [X**2 / 2, X**3 / 3]])
a_full_quad = np.linalg.solve(gram, mom)[0]
a_full = 2 * (1 - n) * power_rate(X) / ((n + 1) * (n + 2))
assert abs(a_full / a_full_quad - 1) < 1e-5

# ---- layer formation and rubbing, no dissolution: integrate to steady state ----
C_form, S_rub = R0 / (1 - n), R0 / (n * x0)   # same rate and slope at x0
layer_nm = 1.0


def steady_rate(xx):
    sol = solve_ivp(lambda t, th: (C_form * (1 - th) - S_rub * xx * th) / layer_nm,
                    (0, 0.02), [0.0], rtol=1e-9, atol=1e-11)
    return S_rub * xx * sol.y[0, -1]


R_layer = np.array([steady_rate(v) for v in x])
assert np.allclose(R_layer, C_form * S_rub * x / (C_form + S_rub * x), rtol=1e-6)
a_layer = fit_line(x, R_layer)[0]
assert a_layer > 0

# ---- statistics: formulas against simulated noisy experiments ----
Sxx = np.sum((x - x0)**2)
se_a = sigma * np.sqrt(1 / len(x) + x0**2 / Sxx)
contrast = (x - x0)**2 - np.mean((x - x0)**2)
contrast /= np.linalg.norm(contrast)
z_a, z_curv = a / se_a, contrast @ R / sigma
x_low = 2.0
gap_low = a + b * x_low - power_rate(x_low)
se_gap = sigma * np.sqrt(1 + 1 / len(x) + (x0 - x_low)**2 / Sxx)
runs = R + sigma * rng.standard_normal((200000, len(x)))
b_mc, a_mc = np.polyfit(x, runs.T, 1)
low_mc = power_rate(x_low) + sigma * rng.standard_normal(len(runs))
gap_mc = a_mc + b_mc * x_low - low_mc
assert abs(a_mc.std() / se_a - 1) < 0.01
assert abs(gap_mc.std() / se_gap - 1) < 0.01
assert abs(gap_mc.mean() - gap_low) < 0.5
cut = norm.ppf(0.975)
seen_a = np.mean(a_mc / se_a > cut)
seen_curv = np.mean(runs @ contrast / sigma < -cut)
assert abs(seen_a - norm.cdf(z_a - cut)) < 0.005
assert abs(seen_curv - norm.cdf(-cut - z_curv)) < 0.005
repeats = int(np.ceil((3 / z_curv)**2))

# ---- converse trap: true line with a static rate, fitted by a power law ----
line_data = a + b * x
expo_line, log_pref = np.polyfit(np.log(x), np.log(line_data), 1)
misfit_line = np.max(np.abs(np.exp(log_pref) * x**expo_line - line_data))
assert 0 < expo_line < 1 and misfit_line < sigma

# ---- neglected effect 1: frictional heating with Arrhenius kinetics ----
kB_eV = constants.k / constants.e
T_in, heat_slope = 298.0, 0.5                 # K, K per (kPa m/s)
T_mid = T_in + heat_slope * x0


def heated_intercept(energy):
    T = T_in + heat_slope * x
    return fit_line(x, R * np.exp(energy / kB_eV * (1 / T_mid - 1 / T)))[0]


E_cancel = brentq(heated_intercept, 0.0, 0.6)
E_local = (1 - n) * kB_eV * T_mid**2 / (heat_slope * x0)
assert abs(E_cancel / E_local - 1) < 0.15
assert heated_intercept(0.1) > 0 > heated_intercept(0.3)
friction, wafer_d, flow_ml = 0.4, 0.300, 200.0
heat_W = friction * x0 * 1e3 * np.pi * wafer_d**2 / 4
rise_bound = heat_W / (flow_ml * 1e-6 / 60 * 1000 * 4180)
assert heat_slope * x0 < rise_bound


# ---- neglected effect 2: threshold pressure ----
def threshold_intercept(p_t):
    return fit_line(x, power_rate((pressure - p_t) * speed))[0]


p_cancel = brentq(threshold_intercept, 0.0, 5.0)
assert 0 < threshold_intercept(1.0) < a

# ---- neglected effect 3: different exponents for pressure and speed ----
alpha, beta = 0.9, 0.6
a_P = fit_line(x, R0 * (pressure / 20)**alpha)[0]
speeds = x / 20.0                              # speed sweep at 20 kPa
a_V = fit_line(20 * speeds, R0 * speeds**beta)[0]
PP, VV = np.meshgrid([10.0, 20.0, 30.0], [0.5, 1.0, 1.5])
a_pool = fit_line((PP * VV).ravel(), (R0 * (PP / 20)**alpha * VV**beta).ravel())[0]
assert a_V > a_P > 0

# ---- neglected effect 4: a small true static rate ----
R_static = 10.0
a_static = fit_line(x, R + R_static)[0]
assert abs(a_static - a - R_static) < 1e-8

print(f"Random concave cases, all with positive intercept: {trials}")
print(f"Inputs: R0 = {R0:.0f} nm/min at x0 = {x0:.0f} kPa m/s, exponent n = {n}")
print(f"Speed {speed:.1f} m/s, scatter of one run {sigma:.0f} nm/min")
for p, rate, res in zip(pressure, R, resid):
    print(f"P = {p:.0f} kPa: rate {rate:.1f}, rate minus line {res:+.1f} nm/min")
print(f"Fitted intercept: {a:.1f} nm/min")
print(f"Fitted slope: {b:.2f} nm/min per kPa m/s")
print(f"R squared of line: {r_squared:.5f}")
print(f"Tangent estimate (1-n)R0: {(1-n)*R0:.1f} nm/min")
print(f"Moment-series estimate: {a_series:.1f} nm/min")
print(f"Intercept, uniform data from 0 to {X:.0f} kPa m/s: {a_full:.1f} nm/min")
print(f"Layer model: C = {C_form:.0f} nm/min, S = {S_rub:.2f} nm/min per kPa m/s")
print(f"Layer model intercept: {a_layer:.1f} nm/min")
print(f"Standard error of intercept: {se_a:.1f} nm/min")
print(f"Intercept / its standard error: {z_a:.2f}")
print(f"Curvature contrast / its standard error: {z_curv:.2f}")
print(f"Simulated experiments with significant intercept: {100*seen_a:.1f} %")
print(f"Simulated experiments with significant curvature: {100*seen_curv:.1f} %")
print(f"Repeats per point for mean curvature signal of 3 errors: {repeats}")
print(f"At x = {x_low:.0f} kPa m/s: power law {power_rate(x_low):.1f} nm/min")
print(f"At x = {x_low:.0f} kPa m/s: line {a+b*x_low:.1f} nm/min")
print(f"Gap there {gap_low:.1f}, standard error {se_gap:.1f} nm/min")
print(f"True line fitted by power law: exponent {expo_line:.3f}")
print(f"Largest misfit of that power law: {misfit_line:.1f} nm/min")
print(f"Heating: inlet {T_in:.0f} K, assumed rise at x0 {heat_slope*x0:.0f} K")
print(f"Friction coefficient {friction}, wafer {wafer_d*1e3:.0f} mm, "
      f"slurry {flow_ml:.0f} mL/min")
print(f"Friction heat at x0: {heat_W:.0f} W")
print(f"Rise if all heat enters slurry: {rise_bound:.0f} K")
for energy in (0.1, 0.3):
    print(f"Intercept with heating, activation energy {energy} eV: "
          f"{heated_intercept(energy):.1f} nm/min")
print(f"Activation energy that cancels intercept: {E_cancel:.3f} eV")
print(f"Local estimate of that energy: {E_local:.3f} eV")
print(f"Intercept with 1 kPa threshold: {threshold_intercept(1.0):.1f} nm/min")
print(f"Threshold that cancels intercept: {p_cancel:.2f} kPa")
print(f"Unequal exponents: pressure {alpha}, speed {beta}")
print(f"Intercept of pressure sweep at 1 m/s: {a_P:.1f} nm/min")
print(f"Intercept of speed sweep at 20 kPa: {a_V:.1f} nm/min")
print(f"Intercept of pooled 3 x 3 design (10-30 kPa, 0.5-1.5 m/s): "
      f"{a_pool:.1f} nm/min")
print(f"Intercept with true static rate {R_static:.0f} nm/min: {a_static:.1f} nm/min")
print("every check passed")
```

Output:

```
Random concave cases, all with positive intercept: 600
Inputs: R0 = 500 nm/min at x0 = 20 kPa m/s, exponent n = 0.75
Speed 1.0 m/s, scatter of one run 15 nm/min
P = 10 kPa: rate 297.3, rate minus line -6.7 nm/min
P = 15 kPa: rate 403.0, rate minus line +4.0 nm/min
P = 20 kPa: rate 500.0, rate minus line +6.2 nm/min
P = 25 kPa: rate 591.1, rate minus line +2.4 nm/min
P = 30 kPa: rate 677.7, rate minus line -5.9 nm/min
Fitted intercept: 114.2 nm/min
Fitted slope: 18.98 nm/min per kPa m/s
R squared of line: 0.99844
Tangent estimate (1-n)R0: 125.0 nm/min
Moment-series estimate: 115.0 nm/min
Intercept, uniform data from 0 to 30 kPa m/s: 70.4 nm/min
Layer model: C = 2000 nm/min, S = 33.33 nm/min per kPa m/s
Layer model intercept: 108.1 nm/min
Standard error of intercept: 20.1 nm/min
Intercept / its standard error: 5.68
Curvature contrast / its standard error: -0.78
Simulated experiments with significant intercept: 100.0 %
Simulated experiments with significant curvature: 12.0 %
Repeats per point for mean curvature signal of 3 errors: 15
At x = 2 kPa m/s: power law 88.9 nm/min
At x = 2 kPa m/s: line 152.2 nm/min
Gap there 63.3, standard error 23.7 nm/min
True line fitted by power law: exponent 0.737
Largest misfit of that power law: 9.4 nm/min
Heating: inlet 298 K, assumed rise at x0 10 K
Friction coefficient 0.4, wafer 300 mm, slurry 200 mL/min
Friction heat at x0: 565 W
Rise if all heat enters slurry: 41 K
Intercept with heating, activation energy 0.1 eV: 60.1 nm/min
Intercept with heating, activation energy 0.3 eV: -49.4 nm/min
Activation energy that cancels intercept: 0.210 eV
Local estimate of that energy: 0.204 eV
Intercept with 1 kPa threshold: 89.5 nm/min
Threshold that cancels intercept: 4.35 kPa
Unequal exponents: pressure 0.9, speed 0.6
Intercept of pressure sweep at 1 m/s: 45.1 nm/min
Intercept of speed sweep at 20 kPa: 185.4 nm/min
Intercept of pooled 3 x 3 design (10-30 kPa, 0.5-1.5 m/s): 118.7 nm/min
Intercept with true static rate 10 nm/min: 124.2 nm/min
every check passed
```
